# Mean Conductance of a Chaotic Cavity with Time-Reversal Symmetry: a program that tests the result

```python
# Result under test: a cavity with two ideal leads of N channels each, whose
# symmetric unitary scattering matrix S follows the circular orthogonal
# ensemble (COE), has mean conductance N^2/(2N+1) in e^2/h for one spin.
# Without time reversal (circular unitary ensemble, CUE) the mean is N/2.
# M = 2N is the number of channels, Delta the mean level spacing of one spin.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(2718)


def haar_unitaries(size, count):
    z = rng.normal(size=(count, size, size)) \
        + 1j * rng.normal(size=(count, size, size))
    q, r = np.linalg.qr(z)
    d = np.diagonal(r, axis1=1, axis2=2)
    return q * (d / np.abs(d))[:, None, :]


def symmetric_from(u):
    return u @ np.swapaxes(u, 1, 2)


def transmission(s, out, inc):
    return np.sum(np.abs(s[:, out, inc])**2, axis=(1, 2))


def mean_error(x):
    return np.mean(x), np.std(x) / np.sqrt(len(x))


def coe_formula(n):
    return n**2 / (2 * n + 1)


# Large-N form, by symbolic algebra with x = 1/N
n_sym, x_sym = sp.symbols('N x', positive=True)
expansion = sp.series((1 / x_sym) / (2 + x_sym), x_sym, 0, 2).removeO()
assert sp.simplify(expansion - (1/(2*x_sym) - sp.Rational(1, 4)
                                + x_sym/8)) == 0
assert sp.simplify(n_sym**2/(2*n_sym+1) - n_sym/2 + sp.Rational(1, 4)
                   - 1/(4*(2*n_sym+1))) == 0

# One channel per lead: direct quadrature over the Haar measure of U(2)
nodes, weights = np.polynomial.legendre.leggauss(12)
quad_mean = 0.0
phases = 2 * np.pi * np.arange(16) / 16
for node, weight in zip(nodes, weights):
    p = (node + 1) / 2
    c, s = np.sqrt(1 - p), np.sqrt(p)
    for phase in phases:
        u = np.array([[c, s*np.exp(1j*phase)],
                      [-s*np.exp(-1j*phase), c]])
        quad_mean += weight / 2 / 16 * abs((u @ u.T)[0, 1])**2
assert abs(quad_mean - coe_formula(1)) < 1e-12
print(f"N=1 Haar quadrature: {quad_mean:.6f} e^2/h")

# Sampled ensembles for several channel numbers
print("N, COE formula, COE sample, std error, N/2-1/4, CUE sample [e^2/h]")
for n in (1, 2, 3, 5):
    u = haar_unitaries(2 * n, 20000)
    s = symmetric_from(u)
    lead1, lead2 = slice(0, n), slice(n, 2 * n)
    g, err = mean_error(transmission(s, lead2, lead1))
    g_cue, err_cue = mean_error(transmission(u, lead2, lead1))
    refl, err_r = mean_error(transmission(s, lead1, lead1))
    assert abs(g - coe_formula(n)) < 5 * err
    assert abs(g_cue - n / 2) < 5 * err_cue
    assert abs(refl - n * (n + 1) / (2 * n + 1)) < 5 * err_r
    print(f"{n}, {coe_formula(n):.4f}, {g:.4f}, {err:.4f}, "
          f"{n/2-0.25:.4f}, {g_cue:.4f}")
    if n == 2:
        diag, e_diag = mean_error(np.abs(s[:, 0, 0])**2)
        off, e_off = mean_error(np.abs(s[:, 0, 1])**2)
        rotated = (s[:, 0, 0] + 2 * s[:, 0, 1] + s[:, 1, 1]) / 2
        rot, e_rot = mean_error(np.abs(rotated)**2)
        assert abs(diag - 2 / 5) < 5 * e_diag
        assert abs(off - 1 / 5) < 5 * e_off
        assert abs(rot - 2 / 5) < 5 * e_rot
        for product in (s[:, 0, 0] * s[:, 1, 1].conj(),
                        s[:, 0, 0] * s[:, 0, 1].conj()):
            for part in (product.real, product.imag):
                m, e = mean_error(part)
                assert abs(m) < 5 * e
        entries = (diag, off, rot)
print(f"N=2 sampled mean |S_aa|^2: {entries[0]:.4f}")
print(f"N=2 sampled mean |S_ab|^2, a != b: {entries[1]:.4f}")
print(f"N=2 mean |S'_11|^2 after 45 deg rotation: {entries[2]:.4f}")

# Cavity built from a random Hamiltonian, not from a random S.
# Semicircle of half-width 2, so the central spacing is pi/levels;
# unit absorption on M sites gives ideal contacts at the band centre.
levels, n_ham = 80, 2
m_ham = 2 * n_ham
contact = np.zeros((levels, levels))
contact[range(m_ham), range(m_ham)] = 1


def scattering(h, energy):
    a = energy * np.eye(levels) - h + 1j * contact
    b = np.broadcast_to(np.eye(levels, m_ham, dtype=complex),
                        (len(h), levels, m_ham))
    return np.eye(m_ham) - 2j * np.linalg.solve(a, b)[:, :m_ham, :]


g_real, g_complex, delays = [], [], []
step = 2e-6
for _ in range(10):
    a = rng.normal(size=(400, levels, levels))
    h = (a + np.swapaxes(a, 1, 2)) / np.sqrt(2 * levels)
    s_plus, s_minus = scattering(h, step / 2), scattering(h, -step / 2)
    g_real.append(transmission(s_plus, slice(2, 4), slice(0, 2)))
    ratio = np.linalg.det(s_plus) / np.linalg.det(s_minus)
    delays.append(np.angle(ratio) / step / m_ham)
    a = a + 1j * rng.normal(size=a.shape)
    h = (a + np.swapaxes(a.conj(), 1, 2)) / (2 * np.sqrt(levels))
    g_complex.append(transmission(scattering(h, 0.0),
                                  slice(2, 4), slice(0, 2)))
ham_coe, ham_coe_err = mean_error(np.concatenate(g_real))
ham_cue, ham_cue_err = mean_error(np.concatenate(g_complex))
delay_ratio = np.mean(np.concatenate(delays)) \
    / (2 * np.pi / (m_ham * np.pi / levels))
# Allowances: five standard errors plus the finite number of levels
assert abs(ham_coe - coe_formula(n_ham)) < 5 * ham_coe_err + 0.01
assert abs(ham_cue - n_ham / 2) < 5 * ham_cue_err + 0.01
assert abs(delay_ratio - 1) < 0.06
print(f"Hamiltonian cavity N=2, time reversal: {ham_coe:.3f} e^2/h")
print(f"Hamiltonian cavity N=2, none: {ham_cue:.3f} e^2/h")
print(f"standard errors: {ham_coe_err:.3f}, {ham_cue_err:.3f} e^2/h")
print(f"mean delay / (h/(M Delta)): {delay_ratio:.3f}")

# GaAs cavity: rough typical inputs
mass = 0.067 * const.m_e
side, density, mobility = 1e-6, 3e15, 100.0
width, temperature, spin_length = 60e-9, 0.1, 4e-6
area = side**2
k_f = np.sqrt(2 * np.pi * density)
v_f = const.hbar * k_f / mass
e_f = (const.hbar * k_f)**2 / (2 * mass)
free_path = const.hbar * k_f * mobility / const.e
channels = int(k_f * width / np.pi)
spacing = 2 * np.pi * const.hbar**2 / (mass * area)
dwell = const.h / (2 * channels * spacing)
crossing = side / v_f
q = np.arange(1, 100)
box = (const.hbar * np.pi / side)**2 / (2 * mass) \
    * (q[:, None]**2 + q[None, :]**2)
count = np.sum((box > 0.8 * e_f) & (box < 1.2 * e_f))
counted_spacing = 0.4 * e_f / count
# A few per cent are left for the wall correction to the level density
assert abs(counted_spacing / spacing - 1) < 0.05
assert free_path > side and dwell > 10 * crossing
quantum = const.e**2 / const.h
g_one = coe_formula(channels)
deficit = channels / 2 - g_one
print(f"GaAs inputs: mass {mass/const.m_e:.3f} m_e, side {side*1e6:.1f} um")
print(f"density {density/1e4:.1e} cm^-2, mobility {mobility*1e4:.1e} cm2/Vs")
print(f"contact width {width*1e9:.0f} nm, temperature {temperature:.2f} K")
print(f"Fermi wavelength: {2*np.pi/k_f*1e9:.1f} nm")
print(f"k_F W/pi: {k_f*width/np.pi:.2f}, open channels N: {channels}")
print(f"Fermi velocity: {v_f:.3e} m/s")
print(f"Fermi energy: {e_f/const.e*1e3:.2f} meV")
print(f"mean free path: {free_path*1e6:.2f} um")
print(f"level spacing per spin: {spacing/const.e*1e6:.2f} ueV")
print(f"spacing from box count: {counted_spacing/const.e*1e6:.2f} ueV")
print(f"thermal energy: {const.k*temperature/const.e*1e6:.2f} ueV")
print(f"crossing time: {crossing*1e12:.2f} ps")
print(f"dwell time: {dwell*1e12:.1f} ps")
print(f"dwell/crossing: {dwell/crossing:.1f}")
print(f"conductance quantum e^2/h: {quantum*1e6:.3f} uS")
print(f"mean conductance, one spin: {g_one:.3f} e^2/h")
print(f"mean conductance, two spins: {2*g_one*quantum*1e6:.2f} uS")
print(f"deficit, one spin: {deficit:.3f} e^2/h")
print(f"deficit, two spins: {2*deficit*quantum*1e6:.2f} uS")

# Dephasing by a voltage probe that draws no net current
lead1, lead2 = slice(0, channels), slice(channels, 2 * channels)


def probe_conductance(s):
    probe = slice(2 * channels, s.shape[1])
    from1 = transmission(s, probe, lead1)
    from2 = transmission(s, probe, lead2)
    return transmission(s, lead2, lead1) \
        + transmission(s, lead2, probe) * from1 / (from1 + from2)


def mirror_conductance(s, mirror_phases=1024):
    # Last channel closed by a mirror; conductance averaged over its phase
    total = np.zeros(len(s))
    for angle in 2 * np.pi * np.arange(mirror_phases) / mirror_phases:
        mirror = np.exp(1j * angle)
        loop = mirror / (1 - mirror * s[:, -1, -1])
        closed = s[:, :-1, :-1] + loop[:, None, None] \
            * s[:, :-1, -1:] * s[:, -1:, :-1]
        total += transmission(closed, lead2, lead1)
    return total / mirror_phases


u = haar_unitaries(2 * channels + 1, 200)
for s in (symmetric_from(u), u):
    assert np.allclose(mirror_conductance(s), probe_conductance(s),
                       atol=1e-6)

print("probe channels, escape time [ns], COE, CUE, rise, error [e^2/h]")
rises = []
for extra in (1, 4, 8):
    u = haar_unitaries(2 * channels + extra, 20000)
    g_sym = probe_conductance(symmetric_from(u))
    g_uni = probe_conductance(u)
    p_coe, pe_coe = mean_error(g_sym)
    p_cue, pe_cue = mean_error(g_uni)
    rise, rise_err = mean_error(g_uni - g_sym)
    assert abs(p_cue - channels / 2) < 5 * pe_cue
    if extra == 1:
        assert abs(p_coe - g_one) < 5 * pe_coe
    else:
        old, old_err = rises[-1]
        assert old - rise > 5 * np.hypot(old_err, rise_err)
    rises.append((rise, rise_err))
    escape = const.h / (extra * spacing)
    print(f"{extra}, {escape*1e9:.3f}, {p_coe:.4f}, {p_cue:.4f}, "
          f"{rise:.4f}, {rise_err:.4f}")


# Rough path model: closed loops of chords between random wall points
def wall_loops(chords, loops=6000):
    t = rng.uniform(0, 4, size=(loops, chords))
    edge, f = t.astype(int), t % 1
    x = np.choose(edge, [f, np.ones_like(f), 1 - f, np.zeros_like(f)])
    y = np.choose(edge, [np.zeros_like(f), f, np.ones_like(f), 1 - f])
    return side * (x - 0.5), side * (y - 0.5)


def half_field(x, y):
    loop_area = 0.5 * np.sum(x * np.roll(y, -1, 1)
                             - y * np.roll(x, -1, 1), axis=1)

    def excess(field):
        phase = 2 * const.e * field * loop_area / const.hbar
        return np.mean(np.cos(phase)) - 0.5
    return brentq(excess, 0, 1.5e-3)


def spin_factor(x, y, length):
    dx, dy = np.roll(x, -1, 1) - x, np.roll(y, -1, 1) - y
    total = np.broadcast_to(np.eye(2, dtype=complex), (len(x), 2, 2))
    for j in range(x.shape[1]):
        path = np.hypot(dx[:, j], dy[:, j]) + 1e-30
        nx, ny = dy[:, j] / path, -dx[:, j] / path
        half = path / length / 2
        turn = np.zeros((len(x), 2, 2), dtype=complex)
        turn[:, 0, 0] = turn[:, 1, 1] = np.cos(half)
        turn[:, 0, 1] = -1j * np.sin(half) * (nx - 1j * ny)
        turn[:, 1, 0] = -1j * np.sin(half) * (nx + 1j * ny)
        total = turn @ total
    return np.mean(np.trace(total @ total, axis1=1, axis2=2).real) / 2


mean_chord = np.pi * area / (4 * side)
chords = int(round(v_f * dwell / mean_chord))
x, y = wall_loops(chords)
b_half = half_field(x, y)
b_half_long = half_field(*wall_loops(2 * chords))
assert abs(b_half / b_half_long / np.sqrt(2) - 1) < 0.1
factor = spin_factor(x, y, spin_length)
factor_strong = spin_factor(x, y, spin_length / 4)
assert factor_strong < factor <= 1
print(f"chords in a mean dwell time: {chords}")
print(f"field halving the interference (rough): {b_half*1e3:.3f} mT")
print(f"same, loops twice as long: {b_half_long*1e3:.3f} mT")
print(f"spin precession length per radian: {spin_length*1e6:.1f} um")
print(f"spin-orbit factor, Rashba term only: {factor:.4f}")
print(f"same, precession length/4: {factor_strong:.4f}")

# Amorphous indium-gallium-zinc oxide film: rough typical inputs
film_density, film_mobility = 1e17, 1.5e-3
film_path = const.hbar * np.sqrt(2*np.pi*film_density) \
    * film_mobility / const.e
film_sheet = film_density * const.e * film_mobility / quantum
assert film_path < 0.01 * side and film_sheet < 2 * g_one
print(f"oxide film: {film_density/1e4:.1e} cm^-2, "
      f"{film_mobility*1e4:.0f} cm2/Vs")
print(f"oxide film nominal mean free path: {film_path*1e9:.2f} nm")
print(f"oxide film sheet conductance: {film_sheet:.2f} e^2/h")
print("done: every assertion held")
```

Running it gives:

```
N=1 Haar quadrature: 0.333333 e^2/h
N, COE formula, COE sample, std error, N/2-1/4, CUE sample [e^2/h]
1, 0.3333, 0.3339, 0.0021, 0.2500, 0.5018
2, 0.8000, 0.7997, 0.0023, 0.7500, 0.9997
3, 1.2857, 1.2872, 0.0023, 1.2500, 1.4978
5, 2.2727, 2.2724, 0.0024, 2.2500, 2.4998
N=2 sampled mean |S_aa|^2: 0.3994
N=2 sampled mean |S_ab|^2, a != b: 0.1987
N=2 mean |S'_11|^2 after 45 deg rotation: 0.4009
Hamiltonian cavity N=2, time reversal: 0.797 e^2/h
Hamiltonian cavity N=2, none: 1.004 e^2/h
standard errors: 0.005, 0.004 e^2/h
mean delay / (h/(M Delta)): 0.985
GaAs inputs: mass 0.067 m_e, side 1.0 um
density 3.0e+11 cm^-2, mobility 1.0e+06 cm2/Vs
contact width 60 nm, temperature 0.10 K
Fermi wavelength: 45.8 nm
k_F W/pi: 2.62, open channels N: 2
Fermi velocity: 2.372e+05 m/s
Fermi energy: 10.72 meV
mean free path: 9.04 um
level spacing per spin: 7.15 ueV
spacing from box count: 7.29 ueV
thermal energy: 8.62 ueV
crossing time: 4.22 ps
dwell time: 144.7 ps
dwell/crossing: 34.3
conductance quantum e^2/h: 38.740 uS
mean conductance, one spin: 0.800 e^2/h
mean conductance, two spins: 61.98 uS
deficit, one spin: 0.200 e^2/h
deficit, two spins: 15.50 uS
probe channels, escape time [ns], COE, CUE, rise, error [e^2/h]
1, 0.579, 0.7988, 1.0010, 0.2022, 0.0024
4, 0.145, 0.8734, 1.0006, 0.1272, 0.0016
8, 0.072, 0.9137, 1.0002, 0.0864, 0.0011
chords in a mean dwell time: 44
field halving the interference (rough): 0.495 mT
same, loops twice as long: 0.352 mT
spin precession length per radian: 4.0 um
spin-orbit factor, Rashba term only: 0.9988
same, precession length/4: 0.7508
oxide film: 1.0e+13 cm^-2, 15 cm2/Vs
oxide film nominal mean free path: 0.78 nm
oxide film sheet conductance: 0.62 e^2/h
done: every assertion held
```
